# Exchange Fine Structure of Spin-Forbidden Excitons in D3h Monolayers: a numerical check

```python
"""
Result under test: in a D3h monolayer the two spin-forbidden valley excitons
built on the upper valence band form A1'' + A2''. A2'' has a z dipole, A1'' has
no dipole, and electron-hole exchange shifts A2'' but not A1'' in this model.
Model: metal d and chalcogen p orbitals with spin; rough parameters that
resemble MoS2 only near K and -K, not in the placing of the band edges.
Symbols: c, v = electron and hole band spinors; K, -K = valleys;
pair charge = sum of conj(c)*v on one site; soc = scale of spin-orbit coupling.
Energies are in eV and lengths in angstrom. Site interactions are softened
Coulomb potentials; only the direct attraction is screened by the layer.
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm, block_diag
from sympy.physics.wigner import gaunt

COULOMB = constants.e / (4 * np.pi * constants.epsilon_0) * 1e10
KB = constants.k / constants.e

# Rough model inputs
a, h = 3.2, 1.6                       # lattice constant, half layer height
d_levels = [-1.1, -1.5, -1.5, -0.1, -0.1]
p_levels = [-3.6, -3.6, -5.2]
pd_sigma, pd_pi = 3.2, -1.7
dd_sigma, dd_pi, dd_delta = -0.9, 0.25, 0.25
pp_sigma, pp_pi = 1.2, -0.5
soc_metal, soc_chalcogen = 0.075, 0.05
soft, screening = 1.4, 40.0           # softening and screening lengths

a1 = a * np.array([1.0, 0.0])
a2 = a * np.array([0.5, np.sqrt(3) / 2])
tau = (a1 + a2) / 3
area = a1[0] * a2[1] - a1[1] * a2[0]
recip = 2 * np.pi * np.linalg.inv(np.array([a1, a2])).T
K = np.array([2 / 3, 1 / 3]) @ recip

# Angular momentum in real p orbitals and in d orbitals as traceless tensors
LP = np.zeros((3, 3, 3), complex)
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    LP[i, j, k], LP[i, k, j] = -1j, 1j
D = np.zeros((5, 3, 3))
D[0] = np.diag([-1, -1, 2]) / np.sqrt(6)
D[1] = np.diag([1, -1, 0]) / np.sqrt(2)
for n, (i, j) in zip((2, 3, 4), ((0, 1), (0, 2), (1, 2))):
    D[n, i, j] = D[n, j, i] = 1 / np.sqrt(2)
LD = np.array([[[np.trace(A @ (L @ B - B @ L)) for B in D] for A in D]
               for L in LP])
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
HSO = sum(np.kron(pauli[i] / 2, block_diag(soc_metal * LD[i],
          soc_chalcogen * LP[i], soc_chalcogen * LP[i])) for i in range(3))


def hop_pd(vector):
    u = vector / np.linalg.norm(vector)
    B = np.sqrt(2) * pd_pi
    A = np.sqrt(1.5) * pd_sigma - B
    return np.array([A * (u @ M @ u) * u + B * (M @ u) for M in D])


def hop_dd(u):
    beta = 2 * (dd_pi - dd_delta)
    alpha = 1.5 * (dd_sigma - dd_delta) - beta
    return np.array([[alpha * (u @ A @ u) * (u @ B @ u)
                      + beta * (A @ u) @ (B @ u)
                      + dd_delta * np.trace(A @ B) for B in D] for A in D])


def hop_pp(u):
    return (pp_sigma - pp_pi) * np.outer(u, u) + pp_pi * np.eye(3)


cells = [(0, 0), (1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1)]
hops = {R: np.zeros((11, 11)) for R in cells}
hops[0, 0] += np.diag(d_levels + p_levels + p_levels)
vertical = hop_pp(np.array([0, 0, 1.0]))
hops[0, 0][5:8, 8:11] += vertical
hops[0, 0][8:11, 5:8] += vertical.T
for R in cells[1:]:
    u = np.append(R[0] * a1 + R[1] * a2, 0) / a
    hops[R] += block_diag(hop_dd(u), hop_pp(u), hop_pp(u))
for R in [(0, 0), (-1, 0), (0, -1)]:
    bond = tau + R[0] * a1 + R[1] * a2
    for z, block in ((h, slice(5, 8)), (-h, slice(8, 11))):
        t = hop_pd(np.append(bond, z))
        hops[R][:5, block] += t
        hops[-R[0], -R[1]][block, :5] += t.T
cell_vectors = np.array([R[0] * a1 + R[1] * a2 for R in cells])
hop_stack = np.array([hops[R] for R in cells])


def hamiltonian(ks, soc=1.0):
    ks = np.atleast_2d(ks)
    orbital = np.tensordot(np.exp(1j * ks @ cell_vectors.T), hop_stack, 1)
    H = np.zeros((len(ks), 22, 22), complex)
    H[:, :11, :11] = orbital
    H[:, 11:, 11:] = orbital
    return H + soc * HSO


# Horizontal mirror: its two sectors define the bands without ambiguity
P = np.zeros((11, 11))
P[:5, :5] = np.diag([1, 1, 1, -1, -1])
P[5:8, 8:11] = P[8:11, 5:8] = np.diag([1, 1, -1])
mirror = np.kron(pauli[2], P)
_, mirror_basis = np.linalg.eigh(mirror)
sectors = [mirror_basis[:, :11], mirror_basis[:, 11:]]


def levels(ks, soc=1.0):
    H = hamiltonian(ks, soc)
    energies, vectors = [], []
    for U in sectors:
        e, x = np.linalg.eigh(U.conj().T @ H @ U)
        energies.append(e)
        vectors.append(U @ x)
    return np.array(energies), np.array(vectors)


VB, CB = 6, 7                         # seven filled bands in each sector
EK, XK = levels(K)
top = int(np.argmax(EK[:, 0, VB]))
low = 1 - top
v, c = XK[top, 0, :, VB], XK[low, 0, :, CB]
c_allowed = XK[top, 0, :, CB]
Z = np.diag(np.tile([0] * 5 + [h] * 3 + [-h] * 3, 2)).astype(complex)
HK, HKp = hamiltonian(K)[0], hamiltonian(-K)[0]
assert np.allclose(HK, HK.conj().T)
assert np.allclose(mirror @ HK, HK @ mirror)

# Characters from the computed spinors
theta = 2 * np.pi / 3


def rotation(sign):
    p = expm(-1j * theta * LP[2])
    ph = np.exp(1j * sign * K @ a1)
    return np.kron(expm(-1j * theta * pauli[2] / 2),
                   block_diag(expm(-1j * theta * LD[2]), ph * p, ph * p))


Rx = np.diag([-1.0, 1.0, 1.0])
d_reflect = np.array([[np.trace(A @ Rx @ B @ Rx) for B in D] for A in D])
ph = np.exp(-1j * K @ a1)
sigma_v = np.kron(-1j * pauli[0], block_diag(d_reflect, ph * Rx, ph * Rx))
assert np.allclose(rotation(1) @ HK, HK @ rotation(1))
assert np.allclose(sigma_v @ HK @ sigma_v.conj().T, HKp)
table = np.array([[1, 1, 1, 1, 1, 1], [1, 1, -1, 1, 1, -1],
                  [2, -1, 0, 2, -1, 0], [1, 1, 1, -1, -1, -1],
                  [1, 1, -1, -1, -1, 1], [2, -1, 0, -2, 1, 0]])
class_size = np.array([1, 2, 3, 1, 2, 3])


def expect(x, op):
    return np.vdot(x, op @ x)


def pair_irreps(electron, hole):
    c3, sh, s3 = 0, 0, 0
    for sign, S in ((1, np.eye(22)), (-1, sigma_v)):
        e, g = S @ electron, S @ hole
        r = expect(e, rotation(sign)) * np.conj(expect(g, rotation(sign)))
        m = expect(e, mirror) * np.conj(expect(g, mirror))
        c3, sh, s3 = c3 + r, sh + m, s3 + r * m
    chars = np.array([2, c3, 0, sh, s3, 0])   # valley swaps have no trace
    return chars, (table * class_size) @ chars / 12


chars_A, irreps_A = pair_irreps(c, v)
chars_B, irreps_B = pair_irreps(XK[top, 0, :, CB], XK[low, 0, :, VB])
assert np.allclose(irreps_A, [0, 0, 0, 1, 1, 0], atol=1e-9)
assert np.allclose(irreps_B, [0, 0, 0, 0, 0, 1], atol=1e-9)

# Dipole selection rules and equality of z elements in the two valleys
step = 1e-4
velocity = [(hamiltonian(K + s)[0] - hamiltonian(K - s)[0]) / (2 * step)
            for s in step * np.eye(2)]
forbidden = max(abs(np.vdot(c, V @ v)) for V in velocity)
allowed = abs(np.vdot(c_allowed, velocity[0] @ v))
zK = np.vdot(c, Z @ v)
assert forbidden < 1e-8 and allowed > 0.1 and abs(zK) > 1e-5
assert abs(np.vdot(sigma_v @ c, Z @ sigma_v @ v) - zK) < 1e-11


# First-order spin-orbit formula against full diagonalization
def dipole(soc):
    _, x = levels(K, soc)
    return abs(np.vdot(x[low, 0, :, CB], Z @ x[top, 0, :, VB]))


E0, U0 = np.linalg.eigh(hamiltonian(K, 0)[0][:11, :11])
up, down = np.eye(2)
if expect(np.kron(up, U0[:, VB]), HSO).real < 0:
    up, down = down, up
v0, c0 = np.kron(up, U0[:, VB]), np.kron(down, U0[:, CB])
z_first = 0
for s in (up, down):
    for n in range(11):
        x = np.kron(s, U0[:, n])
        if n != CB:
            z_first += (np.vdot(c0, HSO @ x) * np.vdot(x, Z @ v0)
                        / (E0[CB] - E0[n]))
        if n != VB:
            z_first += (np.vdot(c0, Z @ x) * np.vdot(x, HSO @ v0)
                        / (E0[VB] - E0[n]))
z_first = abs(z_first)
assert abs(dipole(0.1) / (0.1 * z_first) - 1) < 0.03   # next order in soc
assert dipole(0.0) < 1e-10
soc_ratio = (dipole(1.0) / dipole(0.5)) ** 2
assert abs(soc_ratio - 4) < 0.4                      # next order in soc

# Intervalley site charges vanish for time-reversed partners
site = np.tile([0] * 5 + [1] * 3 + [2] * 3, 2)


def site_density(x, y):
    return np.array([np.vdot(x[site == s], y[site == s]) for s in range(3)])


_, XP = levels(-K)
kramers = max(np.abs(site_density(c, XP[top, 0, :, CB])).max(),
              np.abs(site_density(v, XP[low, 0, :, VB])).max())
shift = np.array([0.1, 0.03])
_, XS = levels(np.array([K + shift, -K + shift]))
off_partner = np.abs(site_density(XS[low, 0, :, CB],
                                  XS[top, 1, :, CB])).max()
assert kramers < 1e-10 and off_partner > 1e-7

# Exchange lattice sum in reciprocal space and in real space
s_opposite = np.sqrt(soft**2 + 4 * h**2)
G = np.array([i * recip[0] + j * recip[1] for i in range(-12, 13)
              for j in range(-12, 13) if (i, j) != (0, 0)])
g = np.linalg.norm(G, axis=1)
planar = 2 * np.pi * COULOMB / area * (s_opposite - soft)
delta_V = planar + 2 * np.pi * COULOMB / area * np.sum(
    (np.exp(-g * soft) - np.exp(-g * s_opposite)) / g)
i, j = np.mgrid[-120:121, -120:121]
r2 = a**2 * (i**2 + i * j + j**2)
cut = 300.0
r2 = r2[r2 < cut**2]
real_sum = COULOMB * np.sum(1 / np.sqrt(r2 + soft**2)
                            - 1 / np.sqrt(r2 + s_opposite**2))
real_sum += 2 * np.pi * COULOMB / area * (
    np.sqrt(cut**2 + s_opposite**2) - np.sqrt(cut**2 + soft**2))
assert abs(real_sum / delta_V - 1) < 1e-4             # circular cutoff noise


def interaction(n, length):
    """Site interaction on an n by n momentum grid, periodic gauge."""
    fi, fj = np.meshgrid(np.arange(n) / n, np.arange(n) / n, indexing="ij")
    same, opposite = np.zeros((n, n)), np.zeros((n, n))
    metal = np.zeros((n, n), complex)
    q0 = np.sqrt((2 * np.pi)**2 / area / n**2 / np.pi)
    for m in range(-10, 10):
        for l in range(-10, 10):
            q = (fi + m)[..., None] * recip[0] + (fj + l)[..., None] * recip[1]
            size = np.linalg.norm(q, axis=-1)
            safe = np.where(size == 0, 1, size)
            base = 2 * np.pi / (safe * (1 + length * safe))
            average = 4 * np.pi * np.log1p(length * q0) / (length * q0**2)
            base = np.where(size == 0, average, base) * COULOMB / area
            same += base * np.exp(-size * soft)
            opposite += base * np.exp(-size * s_opposite)
            metal += (base * np.exp(-size * np.sqrt(soft**2 + h**2))
                      * np.exp(1j * q @ tau))
    mc = metal.conj()
    return [[same, mc, mc], [metal, same, opposite], [metal, opposite, same]]


def exciton(n, radius, upper=True, bare_between=False):
    """Pair Hamiltonian without exchange, and top-site pair charges."""
    points, valley = [], []
    for w, centre in enumerate(([2 / 3, 1 / 3], [1 / 3, 2 / 3])):
        for i in range(n):
            for j in range(n):
                f = np.array([i / n, j / n]) - centre
                f -= np.round(f)
                if np.linalg.norm(f @ recip) < radius:
                    points.append((i, j))
                    valley.append(w)
    points, valley = np.array(points), np.array(valley)
    E, X = levels(points / n @ recip)
    hole = np.where((valley == 0) == upper, top, low)
    idx = np.arange(len(points))
    vv, cc = X[hole, idx, :, VB], X[1 - hole, idx, :, CB]
    gap = E[1 - hole, idx, CB] - E[hole, idx, VB]
    di = (points[:, None, 0] - points[None, :, 0]) % n
    dj = (points[:, None, 1] - points[None, :, 1]) % n
    W = interaction(n, screening)
    WB = interaction(n, 1e-6) if bare_between else W
    inside = valley[:, None] == valley[None, :]
    H = np.diag(gap).astype(complex)
    for s in range(3):
        Fc = cc[:, site == s].conj() @ cc[:, site == s].T
        for t in range(3):
            Fv = vv[:, site == t] @ vv[:, site == t].conj().T
            w = np.where(inside, W[s][t][di, dj], WB[s][t][di, dj])
            H -= Fc * w * Fv / n**2
    charge = np.array([np.sum(cc[:, site == s].conj() * vv[:, site == s], 1)
                       for s in range(3)])
    assert np.abs(charge[0]).max() < 1e-10
    assert np.abs(charge[1] + charge[2]).max() < 1e-10
    assert np.allclose(H, H.conj().T, atol=1e-10)
    return H, charge[1], valley, gap


def solve(n, radius, **options):
    H, q, valley, gap = exciton(n, radius, **options)
    X = 2 * delta_V * np.outer(q, q.conj()) / n**2
    e0, x0 = np.linalg.eigh(H)
    e, x = np.linalg.eigh(H + X)
    dip = 2 * h * np.abs(x[:, :2].conj().T @ q) / n
    first = 2 * delta_V * np.sum(np.abs(x0[:, :2].conj().T @ q)**2) / n**2
    contact = 2 * np.sum(np.abs(x[valley == 0, 0]))**2 / n**2
    return dict(e0=e0, e=e, dip=dip, first=first, contact=contact,
                gap=gap, count=len(q))


main = solve(36, 0.43)
bright, dark = int(np.argmax(main["dip"])), int(np.argmin(main["dip"]))
splitting = main["e"][bright] - main["e"][dark]
exchange_shift = np.sum(main["e"][:2]) - np.sum(main["e0"][:2])
direct_part = splitting - exchange_shift
assert main["dip"][dark] < 1e-5 * main["dip"][bright]
assert np.abs(main["e0"][:2] - main["e"][dark]).min() < 1e-10
assert exchange_shift > 1e-8
assert abs(exchange_shift / main["first"] - 1) < 0.01  # second order exchange

lower = solve(36, 0.43, upper=False)
lower_split = lower["e"][1] - lower["e"][0]
assert lower_split < 1e-9 and lower_split < 1e-3 * abs(splitting)

# Contact formula on a disc so small that the pair charge hardly varies
qK = abs(site_density(c, v)[1])
cell_exchange = 2 * qK**2 * delta_V
small = solve(90, 0.05)
small_ratio = small["first"] / (2 * cell_exchange * small["contact"])
assert abs(small_ratio - 1) < 0.1                    # quadratic variation in k
contact_shift = 2 * cell_exchange * main["contact"]

# Sizes of effects outside the example
coarse = solve(24, 0.43)
coarse_split = ((coarse["e"][1] - coarse["e"][0])
                * (1 if np.argmax(coarse["dip"]) == 1 else -1))
bare = solve(36, 0.43, bare_between=True)
bare_split = ((bare["e"][1] - bare["e"][0])
              * (1 if np.argmax(bare["dip"]) == 1 else -1))
bare_direct = bare_split - (np.sum(bare["e"][:2]) - np.sum(bare["e0"][:2]))
orbital = np.tile(np.arange(11), 2)
odd_d = np.sum(np.abs(c[np.isin(orbital, [3, 4])])**2)
even_d = np.sum(np.abs(v[np.isin(orbital, [1, 2])])**2)
angular = 4 * np.pi / 9 * float(gaunt(2, 4, 2, -2, 3, -1))**2
F4, metal_p, radial = 4.0, 0.2, 1.0   # rough sizes for neglected terms
common = main["contact"] * odd_d * even_d * angular * F4
extra_z = np.sqrt(odd_d) * metal_p * np.sqrt(3 / 15) * radial


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("Model: rough parameters, like monolayer MoS2 only near K")
show("lattice constant", a, "angstrom")
show("half layer height", h, "angstrom")
print("d levels z2,x2-y2,xy,xz,yz (eV):", *d_levels)
print("p levels x,y,z (eV):", *p_levels)
print("pd sigma, pi (eV):", pd_sigma, pd_pi)
print("dd sigma, pi, delta (eV):", dd_sigma, dd_pi, dd_delta)
print("pp sigma, pi (eV):", pp_sigma, pp_pi)
print("spin-orbit metal, chalcogen (eV):", soc_metal, soc_chalcogen)
show("Coulomb softening length", soft, "angstrom")
show("layer screening length", screening, "angstrom")
show("spin-forbidden band gap at K", EK[low, 0, CB] - EK[top, 0, VB], "eV")
show("valence spin splitting at K", EK[top, 0, VB] - EK[low, 0, VB], "eV")
show("conduction E(forbidden)-E(allowed)",
     EK[low, 0, CB] - EK[top, 0, CB], "eV")
print("upper-band characters E,C3,C2,sh,S3,sv:", *np.rint(chars_A.real))
print("counts A1',A2',E',A1'',A2'',E'':", *np.rint(irreps_A.real).astype(int))
print("lower-band counts, same order:", *np.rint(irreps_B.real).astype(int))
show("allowed in-plane coupling dH/dk", allowed, "eV angstrom")
show("forbidden in-plane coupling dH/dk", forbidden, "eV angstrom", ".1e")
show("z matrix element at K", abs(zK), "angstrom")
show("z element, first order in spin-orbit", z_first, "angstrom")
show("squared dipole ratio, full/half spin-orbit", soc_ratio)
show("Kramers-partner site density", kramers, "", ".1e")
show("site density away from partners", off_partner, "", ".2e")
show("pair charge on top chalcogen at K", qK, "e")
show("exchange lattice sum, reciprocal", delta_V, "eV", ".6g")
show("exchange lattice sum, real space", real_sum, "eV", ".6g")
show("planar-average part of that sum", planar, "eV")
show("cell exchange energy w", cell_exchange, "eV")
print("main grid 36 x 36, disc radius 0.43 1/angstrom")
show("pair states in main calculation", main["count"], "", "d")
show("lowest pair gap in the discs", main["gap"].min(), "eV")
show("dark exciton energy", main["e"][dark], "eV", ".6f")
show("binding energy", main["gap"].min() - main["e"][dark], "eV")
show("contact probability A|Phi(0)|^2", main["contact"])
show("z-state dipole per sqrt(cell number)", main["dip"][bright], "angstrom")
show("dark-state dipole, same measure", main["dip"][dark], "angstrom", ".1e")
show("splitting E(z state)-E(dark)", splitting, "eV", ".4e")
show("part from exchange", exchange_shift, "eV", ".4e")
show("part from direct intervalley site charges", direct_part, "eV", ".2e")
show("contact-formula exchange shift", contact_shift, "eV", ".4e")
show("small-disc shift / contact formula", small_ratio)
show("lower-band doublet splitting", lower_split, "eV", ".1e")
show("splitting on 24 x 24 grid", coarse_split, "eV", ".4e")
show("direct site-charge part if bare between valleys", bare_direct, "eV", ".2e")
show("assumed metal F4 integral, rough", F4, "eV")
show("neglected on-site shift, pairs taken at K", common, "eV", ".2e")
show("assumed metal-p amplitude, rough", metal_p)
show("assumed radial d-p length, rough", radial, "angstrom")
show("neglected metal d-p z element, rough", extra_z, "angstrom", ".2e")
show("thermal energy at 4 K", KB * 4, "eV", ".3e")
print("finished without a failed check")
```

Output:

```
Model: rough parameters, like monolayer MoS2 only near K
lattice constant: 3.2 angstrom
half layer height: 1.6 angstrom
d levels z2,x2-y2,xy,xz,yz (eV): -1.1 -1.5 -1.5 -0.1 -0.1
p levels x,y,z (eV): -3.6 -3.6 -5.2
pd sigma, pi (eV): 3.2 -1.7
dd sigma, pi, delta (eV): -0.9 0.25 0.25
pp sigma, pi (eV): 1.2 -0.5
spin-orbit metal, chalcogen (eV): 0.075 0.05
Coulomb softening length: 1.4 angstrom
layer screening length: 40 angstrom
spin-forbidden band gap at K: 1.842 eV
valence spin splitting at K: 0.1421 eV
conduction E(forbidden)-E(allowed): 0.01306 eV
upper-band characters E,C3,C2,sh,S3,sv: 2.0 2.0 0.0 -2.0 -2.0 0.0
counts A1',A2',E',A1'',A2'',E'': 0 0 0 1 1 0
lower-band counts, same order: 0 0 0 0 0 1
allowed in-plane coupling dH/dk: 4.124 eV angstrom
forbidden in-plane coupling dH/dk: 1.8e-18 eV angstrom
z matrix element at K: 0.006582 angstrom
z element, first order in spin-orbit: 0.006615 angstrom
squared dipole ratio, full/half spin-orbit: 3.979
Kramers-partner site density: 5.7e-17
site density away from partners: 4.21e-05
pair charge on top chalcogen at K: 0.002057 e
exchange lattice sum, reciprocal: 22.5646 eV
exchange lattice sum, real space: 22.5647 eV
planar-average part of that sum: 21.35 eV
cell exchange energy w: 0.0001909 eV
main grid 36 x 36, disc radius 0.43 1/angstrom
pair states in main calculation: 326
lowest pair gap in the discs: 1.842 eV
dark exciton energy: 1.358364 eV
binding energy: 0.4834 eV
contact probability A|Phi(0)|^2: 0.03394
z-state dipole per sqrt(cell number): 0.001653 angstrom
dark-state dipole, same measure: 2.2e-13 angstrom
splitting E(z state)-E(dark): 1.2045e-05 eV
part from exchange: 1.2043e-05 eV
part from direct intervalley site charges: 2.05e-09 eV
contact-formula exchange shift: 1.2959e-05 eV
small-disc shift / contact formula: 1.01
lower-band doublet splitting: 2.0e-15 eV
splitting on 24 x 24 grid: 1.1274e-05 eV
direct site-charge part if bare between valleys: 1.13e-07 eV
assumed metal F4 integral, rough: 4 eV
neglected on-site shift, pairs taken at K: 1.28e-06 eV
assumed metal-p amplitude, rough: 0.2
assumed radial d-p length, rough: 1 angstrom
neglected metal d-p z element, rough: 1.01e-03 angstrom
thermal energy at 4 K: 3.447e-04 eV
finished without a failed check
```
